**Spin current from a magnetic interface and switching of a perpendicular layer**

The program tests that a current along $x$, with spin-orbit coupling only at the interface through the field $\lambda\,\hat{\mathbf z}\times\mathbf k$, sends $z$-polarized spins into the spacer when the bottom magnet's majority spin $\mathbf s$ lies along $\pm x$. It solves the spinor matching equations for every incident channel and asserts that the summed spin current agrees with the first-order formula at weak coupling. It also asserts that the $z$ part is odd in $\mathbf s$, and that it vanishes for $\mathbf s$ along $y$ or $z$, without magnetism, and for equal lifetimes. The turning angles of single electrons and the spacer passage factor $\eta$ are compared with independent calculations. The output gives a $z$-spin conductivity of $\pm1.79\times10^4$ S/m, reversing with $\mathbf s$, and a threshold current density of $5.1\times10^{11}$ A/m² in the magnet. Macrospin runs at 1.5 times threshold assert that the bottom magnetization sets the final state from either start, with $y$ spins, Oersted field and stray field included. Runs at 0.9 times threshold, and with $y$ spins alone, do not switch within their 60 ns; no run includes thermal noise, which at 300 K can switch the layer somewhat below threshold. The last lines size some of the neglected effects, among them heating by about 210 K. They leave out the lifetime broadening of the minority level, $\hbar/\tau\approx1.6$ eV, which is close to the 2 eV difference between the spin kinetic energies and strains the use of sharp Fermi wavenumbers.

## Numerical check

```python
"""
RESULT UNDER TEST
A current along x through a ferromagnet (z<0) and a spacer (z>0) sends into
the spacer a spin current with a component along s x (z x E), where s is the majority
spin direction of the ferromagnet. For s along +-x this is an out-of-plane
spin, odd in s. Above a threshold it sets the state of a perpendicular layer.

SYMBOLS
interface potential (hbar^2/2m) delta(z) [w0 + lam sigma.(z x k)]
k_up, k_dn, k_n : Fermi wavenumbers of majority, minority, spacer (1/nm)
tau_up, tau_dn, tau_n : momentum lifetimes (fs)
spin conductivity : e * (flux of spins, each hbar/2) / E, in S/m
The magnetization of a layer is opposite to its majority spin direction.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.special import expn

e, hbar, me, kB, mu0 = sc.e, sc.hbar, sc.m_e, sc.k, sc.mu_0
GAMMA = sc.physical_constants["electron gyromag. ratio"][0] * 1e-9  # rad/ns/T
C = hbar**2 / (2 * me) / e * 1e18          # eV nm^2

# chosen model parameters
E_UP, E_DN, E_N = 6.0, 4.0, 5.0            # kinetic energies at Fermi level, eV
T_UP, T_DN, T_N = 1.0, 0.4, 0.7            # fs
BARRIER, RASHBA = 0.2, 0.01                # eV nm, eV nm^2
W0, LAM = BARRIER / C, RASHBA / C          # 1/nm, dimensionless
T_BOT, T_SP, T_TOP = 4.0, 2.0, 1.0         # thicknesses, nm
MS, BK, ALPHA = 1.0e6, 0.1, 0.01           # A/m, T, damping
DIAM, LENGTH, TEMP = 70.0, 1000.0, 300.0   # nm, nm, K
STIFF, L_SF = 1.5e-11, 10.0                # J/m, nm
OXIDE_T, OXIDE_K = 100e-9, 1.4             # m, W/(m K)
OVERDRIVE = 1.5

K_UP, K_DN, K_N = [np.sqrt(x / C) for x in (E_UP, E_DN, E_N)]
PRE = e**2 / (2 * np.pi * me) * 1e27 * 1e-15   # for integrals in nm^-3 fs

SIG = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]],
               dtype=complex)
ONE = np.eye(2, dtype=complex)


def spin_basis(direction):
    """Columns: majority spinor, minority spinor."""
    _, vec = np.linalg.eigh(np.einsum("i,ijk->jk", np.array(direction), SIG))
    return vec[:, ::-1]


def scatter(kx, ky, basis, lam, k_up, k_dn):
    """Solve the matching equations for the four incident channels."""
    k2 = kx**2 + ky**2
    q = np.sqrt(K_N**2 - k2)
    ks = np.sqrt(np.array([k_up**2 - k2, k_dn**2 - k2], dtype=complex))
    w = W0 * ONE + lam * (-ky * SIG[0] + kx * SIG[1])
    mat = np.block([[ONE, -basis], [1j * q * ONE - w, 1j * basis * ks]])
    rhs = np.block([[basis, -ONE], [1j * basis * ks, 1j * q * ONE + w]])
    return q, ks, np.linalg.solve(mat, rhs)[:2]


def spin_flux(out, inc, q, z=0.3):
    """Re psi^dagger sigma (-i d/dz) psi at a point z inside the spacer."""
    psi = out * np.exp(1j * q * z) + inc * np.exp(-1j * q * z)
    dpsi = q * (out * np.exp(1j * q * z) - inc * np.exp(-1j * q * z))
    return np.einsum("j,ijk,k->i", psi.conj(), SIG, dpsi).real


def direct(direction, lam=LAM, taus=(T_UP, T_DN, T_N), k_up=K_UP, k_dn=K_DN,
           n_rad=24, n_ang=12):
    """Spin conductivity (x,y,z) by explicit sum over all incident states."""
    basis = spin_basis(direction)
    u, wu = np.polynomial.legendre.leggauss(n_rad)
    u, wu = (u + 1) / 2, wu / 2
    total = np.zeros(3)
    for lo, hi in ((0.0, k_dn), (k_dn, K_N)):
        radii = lo + (hi - lo) * (3 * u**2 - 2 * u**3)
        weights = wu * (hi - lo) * 6 * u * (1 - u)
        for k, wk in zip(radii, weights):
            for phi in 2 * np.pi * (np.arange(n_ang) + 0.5) / n_ang:
                kx, ky = k * np.cos(phi), k * np.sin(phi)
                q, ks, out = scatter(kx, ky, basis, lam, k_up, k_dn)
                flux = np.zeros(3)
                for s in (0, 1):
                    if abs(ks[s].imag) < 1e-12:      # incident wave exists
                        flux += (taus[s] / ks[s].real
                                 * spin_flux(out[:, s], np.zeros(2), q))
                    flux += taus[2] / q * spin_flux(out[:, 2 + s], ONE[s], q)
                total += wk * k * 2 * np.pi / n_ang * kx * flux
    return -PRE / (4 * np.pi**2) * total


def first_order(shift=0.0):
    """Derived formula for s = +x: (z part, y part), S/m."""
    kn, ku, kd = [np.sqrt((x + shift) / C) for x in (E_N, E_UP, E_DN)]

    def integrand(k, precession):
        q = np.sqrt(max(kn**2 - k**2, 0.0))
        a, b = np.sqrt(complex(ku**2 - k**2)), np.sqrt(complex(kd**2 - k**2))
        g4 = 1 / abs((q + a + 1j * W0) * (q + b + 1j * W0))**2
        da, db = a.real * (T_UP - T_N), b.real * (T_DN - T_N)
        if precession:
            bracket = db * (q + a.real) - da * (q + b.real)
        else:
            bracket = -db * (W0 + a.imag) - da * (W0 + b.imag)
        return 8 * q * k**3 * g4 * bracket
    return [-PRE * LAM / (4 * np.pi)
            * quad(integrand, 0, kn, args=(p,), points=[kd], limit=200)[0]
            for p in (True, False)]


def slab_transmission(depth, n=400):
    """Diffuse entry, isotropic scattering, absorbing walls: integral equation."""
    edge = np.linspace(0, depth, n + 1)
    mid = (edge[1:] + edge[:-1]) / 2

    def anti(v):
        return np.sign(v) * (1 - expn(2, np.abs(v)))
    kern = (anti(edge[None, 1:] - mid[:, None])
            - anti(edge[None, :-1] - mid[:, None])) / 2
    src = np.linalg.solve(np.eye(n) - kern, expn(2, mid) / 2)
    return 2 * expn(3, depth) + 2 * np.sum(src * expn(2, depth - mid)) * depth / n


def run_llg(torque, field, start_sign, theta0, t_end):
    """Macrospin; torque is the moment-polarization vector in tesla."""
    ax, ay, az = [float(v) for v in torque]
    bx, by = [float(v) for v in field]

    def rhs(_, m):
        x, y, z = float(m[0]), float(m[1]), float(m[2])
        bz = BK * z
        dot = x * ax + y * ay + z * az
        # -m x (m x a) = a |m|^2 - m (m.a): perpendicular to m at any length,
        # so rounding errors in |m| are not amplified
        n2 = x * x + y * y + z * z
        tx = -(y * bz - z * by) + ax * n2 - x * dot
        ty = -(z * bx - x * bz) + ay * n2 - y * dot
        tz = -(x * by - y * bx) + az * n2 - z * dot
        f = GAMMA / (1 + ALPHA**2)
        return [f * (tx + ALPHA * (y * tz - z * ty)),
                f * (ty + ALPHA * (z * tx - x * tz)),
                f * (tz + ALPHA * (x * ty - y * tx))]

    def crossing(_, m):
        return m[2]
    m0 = [np.sin(theta0), 0.0, start_sign * np.cos(theta0)]
    sol = solve_ivp(rhs, (0, t_end), m0, method="DOP853", rtol=1e-7,
                    atol=1e-9, events=crossing)
    assert sol.success
    assert np.max(np.abs(np.linalg.norm(sol.y, axis=0) - 1)) < 1e-3
    times = sol.t_events[0]
    return sol.y[2, -1], (times[0] if len(times) else np.nan)


# ---- precession of single electrons, s = +x, k along x
BASIS_X = spin_basis((1.0, 0, 0))
k_test = 0.7 * K_N


def turn(lam, channel):
    q, _, out = scatter(k_test, 0.0, BASIS_X, lam, K_UP, K_DN)
    f = spin_flux(out[:, channel], np.zeros(2), q)
    return f[2] / abs(f[0])


q_t = np.sqrt(K_N**2 - k_test**2)
g_up, g_dn = [1 / (q_t + np.sqrt(k**2 - k_test**2) + 1j * W0)
              for k in (K_UP, K_DN)]
small = 1e-3
assert abs(turn(small, 0) / (-2 * small * k_test * g_dn.real) - 1) < 1e-2
assert abs(turn(small, 1) / (2 * small * k_test * g_up.real) - 1) < 1e-2
angle_up, angle_dn = [np.degrees(np.arctan(turn(LAM, c))) for c in (0, 1)]

# ---- spin current: explicit sum against the derived formula
form_z, form_y = first_order()
weak = direct((1.0, 0, 0), lam=0.01 * LAM) * 100
assert abs(weak[2] / form_z - 1) < 2e-3
assert abs(weak[1] - form_y) < 2e-3 * abs(form_z)
plus, minus = direct((1.0, 0, 0)), direct((-1.0, 0, 0))
scale = abs(plus[2])
finer = direct((1.0, 0, 0), n_rad=36, n_ang=16)
mesh_shift = abs(finer[2] / plus[2] - 1)
assert mesh_shift < 1e-3
assert abs(plus[2] + minus[2]) < 1e-8 * scale      # odd in s
assert abs(plus[1] - minus[1]) < 1e-8 * scale      # even in s
assert abs(plus[0]) < 1e-8 * scale
for other in ((0, 1.0, 0), (0, 0, 1.0)):
    assert abs(direct(other)[2]) < 1e-8 * scale
tilted = direct((0.5, np.sqrt(0.75), 0), lam=0.01 * LAM) * 100
assert abs(tilted[2] / weak[2] - 0.5) < 2e-3
equal = direct((1.0, 0, 0), taus=(T_N, T_N, T_N))
assert np.max(np.abs(equal)) < 1e-8 * scale        # no occupation difference
nomag = direct((1.0, 0, 0), taus=(T_UP, T_UP, T_N), k_up=K_DN)
assert abs(nomag[2]) < 1e-8 * scale and abs(nomag[1]) > 1e-3 * scale
parts = [direct((1.0, 0, 0), taus=t)[2]
         for t in ((T_UP, 0, 0), (0, T_DN, 0), (0, 0, T_N))]
assert abs(sum(parts) - plus[2]) < 1e-8 * scale

# ---- passage through the spacer
mfp = hbar * K_N * 1e9 / me * T_N * 1e-15 * 1e9    # nm
mfp_up = hbar * K_UP * 1e9 / me * T_UP * 1e-15 * 1e9
eta = 1 / (1 + 0.75 * T_SP / mfp)
eta_num = slab_transmission(T_SP / mfp)
assert abs(eta / eta_num - 1) < 0.05               # diffusive approximation

# ---- charge current, torque and threshold
drude = e**2 / me * 1e27 * 1e-15
cond_f = drude * (K_UP**3 * T_UP + K_DN**3 * T_DN) / (6 * np.pi**2)
cond_n = drude * K_N**3 * T_N / (3 * np.pi**2)
per_field = eta * hbar / (2 * e * MS * T_TOP * 1e-9)
E_th = ALPHA * BK / (per_field * scale)
E_op = OVERDRIVE * E_th
a_z = per_field * scale * E_op
a_y = per_field * plus[1] * E_op
volume = np.pi / 4 * DIAM**2 * T_TOP * 1e-27
stability = MS * BK * volume / (2 * kB * TEMP)
theta0 = 1 / np.sqrt(stability)

t_formula = quad(lambda m: (1 + ALPHA**2) / (GAMMA * (a_z + ALPHA * BK * m)
                                              * (1 - m * m)),
                 -np.cos(theta0), 0)[0]
end, t_sim = run_llg((0, 0, a_z), (0, 0), -1, theta0, 60)
assert end > 0.99 and abs(t_sim / t_formula - 1) < 1e-3
end_low, _ = run_llg((0, 0, 0.9 * ALPHA * BK), (0, 0), -1, theta0, 60)
assert end_low < -np.cos(theta0)                   # below threshold: returns
y_only = [run_llg((0, 10 * a_z, 0), (0, 0), s, theta0, 60)[0] for s in (1, -1)]
assert y_only[0] > 0.9 and y_only[1] < -0.9        # y spins do not choose

# ---- both bottom magnetizations, both starts, with y spins and stray fields
sheet = (cond_f * T_BOT + cond_n * T_SP) * 1e-9 * E_op
b_oersted = mu0 * sheet / 2
b_stray = 2 * mu0 * MS * T_BOT / (np.pi * LENGTH)
finals, full_times = {}, {}
for mag in (1, -1):
    spin_cond = minus if mag == 1 else plus        # spin opposite to moment
    torque = -per_field * E_op * spin_cond
    for start in (1, -1):
        finals[mag, start], full_times[mag, start] = run_llg(
            torque, (-mag * b_stray, -b_oersted), start, theta0, 100)
        assert finals[mag, start] * np.sign(torque[2]) > 0.9
assert finals[1, 1] * finals[-1, 1] < 0
moved = [t for key, t in full_times.items() if finals[key] * key[1] < 0]

# ---- sizes of neglected effects
dE = 0.1
curv = (first_order(dE)[0] - 2 * form_z + first_order(-dE)[0]) / dE**2
thermal = np.pi**2 / 6 * (kB * TEMP / e)**2 * curv / form_z
heat = E_op**2 * (cond_f * T_BOT + cond_n * T_SP) * 1e-9
wall = np.pi * np.sqrt(STIFF / (MS * BK / 2)) * 1e9

print(f"kinetic energies up, down, spacer: {E_UP}, {E_DN}, {E_N} eV")
print(f"lifetimes up, down, spacer: {T_UP}, {T_DN}, {T_N} fs")
print(f"Fermi wavenumbers: {K_UP:.2f}, {K_DN:.2f}, {K_N:.2f} 1/nm")
print(f"barrier {BARRIER} eV nm -> w0 = {W0:.2f} 1/nm")
print(f"spin-orbit strength {RASHBA} eV nm^2 -> lambda = {LAM:.3f}")
print(f"thickness bottom, spacer, top: {T_BOT}, {T_SP}, {T_TOP} nm")
print(f"top layer: Ms {MS:.1e} A/m, B_K {BK*1e3:.0f} mT, damping {ALPHA}")
print(f"top diameter {DIAM:.0f} nm, strip length {LENGTH:.0f} nm, T {TEMP:.0f} K")
print(f"test electron k_x = {k_test:.2f} 1/nm, q = {q_t:.2f} 1/nm")
print(f"majority turn toward +z (s=+x): {angle_up:.2f} deg")
print(f"minority turn toward +z (s=+x): {angle_dn:.2f} deg")
print(f"z-spin conductivity, s=+x: {plus[2]:.4e} S/m")
print(f"z-spin conductivity, s=-x: {minus[2]:.4e} S/m")
print(f"y-spin conductivity, s=+x: {plus[1]:.4e} S/m")
print(f"y-spin conductivity, s=-x: {minus[1]:.4e} S/m")
print(f"first-order formula z, y: {form_z:.4e}, {form_y:.4e} S/m")
print(f"full / first-order z result: {plus[2]/form_z:.4f}")
print(f"relative shift on finer mesh: {mesh_shift:.1e}")
print(f"z part from majority carriers: {parts[0]:.4e} S/m")
print(f"z part from minority carriers: {parts[1]:.4e} S/m")
print(f"z part from spacer carriers: {parts[2]:.4e} S/m")
print(f"largest part at equal lifetimes: {np.max(np.abs(equal)):.1e} S/m")
print(f"conductivity magnet, spacer: {cond_f:.3e}, {cond_n:.3e} S/m")
print(f"z-spin efficiency per magnet current: {scale/cond_f:.4f}")
print(f"mean free path spacer, majority: {mfp:.3f}, {mfp_up:.3f} nm")
print(f"spacer passage formula, integral eq.: {eta:.4f}, {eta_num:.4f}")
print(f"threshold torque field: {ALPHA*BK*1e3:.3f} mT")
print(f"threshold electric field: {E_th:.3e} V/m")
print(f"threshold current density in magnet: {cond_f*E_th:.3e} A/m^2")
print(f"operating current density ({OVERDRIVE}x): {cond_f*E_op:.3e} A/m^2")
print(f"z and y torque fields, same passage factor: {a_z*1e3:.3f}, {a_y*1e3:.3f} mT")
print(f"thermal stability factor: {stability:.1f}")
print(f"starting angle: {np.degrees(theta0):.2f} deg")
print(f"time to m_z=0 formula, simulation: {t_formula:.2f}, {t_sim:.2f} ns")
print(f"start m_z: {-np.cos(theta0):.4f}; 0.9x threshold, final: {end_low:.4f}")
print(f"y torque {10*a_z*1e3:.1f} mT only, from up, down: "
      f"{y_only[0]:.3f}, {y_only[1]:.3f}")
for mag in (1, -1):
    print(f"bottom magnetization {mag:+d}x: final m_z from up, down: "
          f"{finals[mag, 1]:.3f}, {finals[mag, -1]:.3f}")
print("times to m_z=0 with all fields: "
      + ", ".join(f"{t:.2f}" for t in moved) + " ns")
print(f"Oersted, stray field, strip much wider than long: {b_oersted*1e3:.2f}, {b_stray*1e3:.2f} mT")
print(f"thermal smearing changes z spins by: {thermal:.1e}")
print(f"spin-flip scale (t/L)^2/2, L={L_SF:.0f} nm: {(T_SP/L_SF)**2/2:.3f}")
print(f"unscattered at normal crossing: {np.exp(-T_SP/mfp):.3f}")
print(f"heating over {OXIDE_T*1e9:.0f} nm oxide, {OXIDE_K} W/(m K): "
      f"{heat*OXIDE_T/OXIDE_K:.1f} K")
print(f"domain-wall width (stiffness {STIFF*1e12:.0f} pJ/m): {wall:.1f} nm")
print("no test failed")
```

Output:

```
kinetic energies up, down, spacer: 6.0, 4.0, 5.0 eV
lifetimes up, down, spacer: 1.0, 0.4, 0.7 fs
Fermi wavenumbers: 12.55, 10.25, 11.46 1/nm
barrier 0.2 eV nm -> w0 = 5.25 1/nm
spin-orbit strength 0.01 eV nm^2 -> lambda = 0.262
thickness bottom, spacer, top: 4.0, 2.0, 1.0 nm
top layer: Ms 1.0e+06 A/m, B_K 100 mT, damping 0.01
top diameter 70 nm, strip length 1000 nm, T 300 K
test electron k_x = 8.02 1/nm, q = 8.18 1/nm
majority turn toward +z (s=+x): -14.61 deg
minority turn toward +z (s=+x): 12.41 deg
z-spin conductivity, s=+x: 1.7867e+04 S/m
z-spin conductivity, s=-x: -1.7867e+04 S/m
y-spin conductivity, s=+x: 7.6831e+03 S/m
y-spin conductivity, s=-x: 7.6831e+03 S/m
first-order formula z, y: 1.8342e+04, 7.8405e+03 S/m
full / first-order z result: 0.9741
relative shift on finer mesh: 1.2e-11
z part from majority carriers: 3.8452e+04 S/m
z part from minority carriers: -8.4422e+03 S/m
z part from spacer carriers: -1.2143e+04 S/m
largest part at equal lifetimes: 7.1e-12 S/m
conductivity magnet, spacer: 1.145e+06, 1.002e+06 S/m
z-spin efficiency per magnet current: 0.0156
mean free path spacer, majority: 0.928, 1.453 nm
spacer passage formula, integral eq.: 0.3823, 0.3732
threshold torque field: 1.000 mT
threshold electric field: 4.448e+05 V/m
threshold current density in magnet: 5.094e+11 A/m^2
operating current density (1.5x): 7.641e+11 A/m^2
z and y torque fields, same passage factor: 1.500, 0.645 mT
thermal stability factor: 46.5
starting angle: 8.41 deg
time to m_z=0 formula, simulation: 21.63, 21.63 ns
start m_z: -0.9893; 0.9x threshold, final: -0.9986
y torque 15.0 mT only, from up, down: 0.988, -0.988
bottom magnetization +1x: final m_z from up, down: 0.999, 0.999
bottom magnetization -1x: final m_z from up, down: -0.999, -0.999
times to m_z=0 with all fields: 19.41, 24.81 ns
Oersted, stray field, strip much wider than long: 2.76, 3.20 mT
thermal smearing changes z spins by: 9.2e-05
spin-flip scale (t/L)^2/2, L=10 nm: 0.020
unscattered at normal crossing: 0.116
heating over 100 nm oxide, 1.4 W/(m K): 209.4 K
domain-wall width (stiffness 15 pJ/m): 54.4 nm
no test failed
```
